# Spherical and cubic parts of the Luttinger Hamiltonian, and silicon's place: verification in Python

```python
"""
Result under test: the Luttinger Hamiltonian for J = 3/2 holes,
  H = (g1 + 5 g2/2) k^2 - 2 g2 sum_i k_i^2 J_i^2
      - 4 g3 sum_{i<j} k_i k_j (J_i J_j + J_j J_i)/2,
equals g1 [k^2 - (mu/9) P:J + (delta/9)(T_4 + sqrt(70)/5 T_0 + T_-4)] with
  mu = (6 g3 + 4 g2)/(5 g1),  delta = (g3 - g2)/g1.
g1, g2, g3: Luttinger parameters; k: wave vector; J: spin-3/2 matrices.
P_ij = 3 k_i k_j - delta_ij k^2; J_ij = 3 (J_i J_j + J_j J_i)/2 - delta_ij J^2.
T_M: component M of the rank-4 Clebsch-Gordan product of P and J.
Hole energies are positive and in units hbar^2/(2 m0).
A k.p model with s-, p- and d-like conduction levels then compares
silicon with GaAs; its level energies are rough sizes, its couplings round.
"""
import itertools
import numpy as np
from scipy.linalg import expm
from sympy.physics.quantum.cg import CG

# ---------- spin-3/2 matrices and quadrupole tensors ----------
m_values = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
J = [(J_plus + J_plus.T) / 2 + 0j, (J_plus - J_plus.T) / 2j,
     np.diag(m_values) + 0j]
ID4 = np.eye(4)


def sym(A, B):
    return (A @ B + B @ A) / 2


J_TENSOR = np.array([[3 * sym(J[i], J[j]) - (i == j) * 3.75 * ID4
                      for j in range(3)] for i in range(3)])


def k_tensor(k):
    return 3 * np.outer(k, k) - np.eye(3) * (k @ k)


def luttinger(k, g):
    g1, g2, g3 = g
    H = (g1 + 2.5 * g2) * (k @ k) * ID4 + 0j
    for i in range(3):
        H -= 2 * g2 * k[i]**2 * J[i] @ J[i]
        for j in range(i + 1, 3):
            H -= 4 * g3 * k[i] * k[j] * sym(J[i], J[j])
    return H


def mu_delta(g):
    g1, g2, g3 = g
    return (6 * g3 + 4 * g2) / (5 * g1), (g3 - g2) / g1


def spherical_components(X):
    return {0: np.sqrt(1.5) * X[2, 2],
            1: -(X[0, 2] + 1j * X[1, 2]), -1: X[0, 2] - 1j * X[1, 2],
            2: (X[0, 0] - X[1, 1]) / 2 + 1j * X[0, 1],
            -2: (X[0, 0] - X[1, 1]) / 2 - 1j * X[0, 1]}


CLEBSCH = {(q, M): float(CG(2, q, 2, M - q, 4, M).doit())
           for M in (-4, 0, 4) for q in range(-2, 3) if abs(M - q) <= 2}


def rank4(k, M):
    p, s = spherical_components(k_tensor(k)), spherical_components(J_TENSOR)
    return sum(c * p[q] * s[M - q]
               for (q, MM), c in CLEBSCH.items() if MM == M)


def spherical_part(k, g):
    contraction = np.einsum('ij,ijab->ab', k_tensor(k), J_TENSOR)
    return g[0] * ((k @ k) * ID4 - mu_delta(g)[0] / 9 * contraction)


def cubic_part(k, g):
    combination = rank4(k, 4) + np.sqrt(70) / 5 * rank4(k, 0) + rank4(k, -4)
    return g[0] * mu_delta(g)[1] / 9 * combination


# ---------- tensor separation, including its normalization ----------
rng = np.random.default_rng(4)
separation_error = 0.0
for _ in range(20):
    k, g = rng.normal(size=3), rng.uniform(0.5, 5, size=3)
    difference = luttinger(k, g) - spherical_part(k, g) - cubic_part(k, g)
    separation_error = max(separation_error, abs(difference).max())
assert separation_error < 1e-11

# number of cubic invariants in each rank, from rotation characters
classes = [(1, 0), (8, 2 * np.pi / 3), (3, np.pi), (6, np.pi / 2), (6, np.pi)]
invariants = [round(sum(n * sum(np.cos(m * angle) for m in range(-L, L + 1))
                        for n, angle in classes) / 24, 9) for L in range(5)]
assert np.allclose(invariants, [1, 0, 0, 0, 1])


# ---------- joint rotations of k and J leave only the scalar part ----------
def rot_z(t):
    c, s = np.cos(t), np.sin(t)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def rot_y(t):
    c, s = np.cos(t), np.sin(t)
    return np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])


k_test, g_test = np.array([0.3, -0.8, 0.5]), (5.0, 0.7, 1.9)
nodes, weights = np.polynomial.legendre.leggauss(5)
angles = 2 * np.pi * np.arange(9) / 9
Dz = [expm(-1j * t * J[2]) for t in angles]
average = np.zeros((4, 4), complex)
for x, w in zip(nodes, weights):
    beta = np.arccos(x)
    Dy = expm(-1j * beta * J[1])
    for ia, ic in itertools.product(range(9), repeat=2):
        R = rot_z(angles[ia]) @ rot_y(beta) @ rot_z(angles[ic])
        D = Dz[ia] @ Dy @ Dz[ic]
        average += w / 162 * D @ luttinger(R.T @ k_test, g_test) @ D.conj().T
rotation_error = abs(average - spherical_part(k_test, g_test)).max()
assert rotation_error < 1e-11

# ---------- anticommuting quadrupoles and closed dispersion ----------
quadrupoles = [J_TENSOR[0, 1], J_TENSOR[1, 2], J_TENSOR[2, 0],
               (J_TENSOR[0, 0] - J_TENSOR[1, 1]) / 2,
               np.sqrt(3) / 2 * J_TENSOR[2, 2]]
for a, b in itertools.product(range(5), repeat=2):
    expected = (a == b) * 27 / 4 * ID4
    assert np.allclose(sym(quadrupoles[a], quadrupoles[b]), expected)

for _ in range(20):
    k, g = rng.normal(size=3), rng.uniform(0.5, 5, size=3)
    x, y, z = k**2
    root = 2 * np.sqrt(g[1]**2 * (k @ k)**2
                       + 3 * (g[2]**2 - g[1]**2) * (x * y + y * z + z * x))
    closed = g[0] * (k @ k) + root * np.array([-1, -1, 1, 1])
    assert np.allclose(np.linalg.eigvalsh(luttinger(k, g)), closed, atol=1e-10)


# ---------- mean-square half-splitting over directions ----------
def mean_square_splitting(g):
    total = 0.0
    for x, w in zip(nodes, weights):
        for phi in 2 * np.pi * np.arange(12) / 12:
            r = np.sqrt(1 - x * x)
            n = np.array([r * np.cos(phi), r * np.sin(phi), x])
            e = np.linalg.eigvalsh(luttinger(n, g))
            total += w / 24 * ((e[3] - e[0]) / 2)**2
    return total


def cubic_share(g):
    mu, delta = mu_delta(g)
    return 0.96 * delta**2 / (mu**2 + 0.96 * delta**2)


# ---------- k.p model: Luttinger parameters from conduction levels ----------
COUPLINGS = (20.0, 15.0, 8.0)           # eV: s-, p-, d-like, round
LEVELS = {"Si": (4.0, 3.4, 9.0),        # eV above valence top, rough sizes
          "GaAs": (1.5, 4.5, 9.0)}


def strengths(couplings, levels):
    return tuple(c / e for c, e in zip(couplings, levels))


def gammas(couplings, levels):
    a, h, d = strengths(couplings, levels)
    return (-1 + (a + 2 * d + 2 * h) / 3, (a + 2 * d - h) / 6,
            (a - d + h) / 6)


def kp_hole_coefficients(direction, couplings, levels, k_squared=1e-7,
                         spin_orbit=0.3):
    """Diagonalize 9 orbitals x 2 spins; k_squared is in eV."""
    k = np.sqrt(k_squared) * direction
    H = np.diag([0.0] * 3 + [levels[0]] + [levels[1]] * 3 + [levels[2]] * 2)
    V = np.zeros((6, 3))
    V[0] = np.sqrt(couplings[0]) * k
    V[1:4] = np.sqrt(couplings[1]) * np.array(
        [[0, k[2], k[1]], [k[2], 0, k[0]], [k[1], k[0], 0]])
    V[4] = np.sqrt(couplings[2] / 2) * np.array([-1, -1, 2]) * k
    V[5] = np.sqrt(3 * couplings[2] / 2) * np.array([1, -1, 0]) * k
    H[3:, :3], H[:3, 3:] = V, V.T
    full = np.kron(H + k_squared * np.eye(9), np.eye(2)).astype(complex)
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.diag([1, -1])]
    full[:6, :6] -= spin_orbit / 3 * np.eye(6)
    for c in range(3):
        L = np.zeros((3, 3), complex)
        i, j = (c + 1) % 3, (c + 2) % 3
        L[i, j], L[j, i] = -1j, 1j
        full[:6, :6] += spin_orbit / 3 * np.kron(L, pauli[c])
    return np.sort(-np.linalg.eigvalsh(full)[2:6] / k_squared)


directions = [np.array(v) / np.linalg.norm(v)
              for v in ([1., 0, 0], [1., 1, 1], [1., 1, 0], [3., -1, 2])]
kp_error, splitting_error = 0.0, 0.0
for levels in LEVELS.values():
    g = gammas(COUPLINGS, levels)
    for n in directions:
        numeric = kp_hole_coefficients(n, COUPLINGS, levels)
        model = np.linalg.eigvalsh(luttinger(n, g))
        kp_error = max(kp_error, abs(numeric - model).max())
    mu, delta = mu_delta(g)
    formula = g[0]**2 * (mu**2 + 24 / 25 * delta**2)
    splitting_error = max(splitting_error,
                          abs(mean_square_splitting(g) - formula))
    a, h, d = strengths(COUPLINGS, levels)
    ratio = 5 * (2 * h - 3 * d) / (2 * (5 * a + d + h))
    assert abs(ratio - delta / mu) < 1e-12
# neglected terms of order k^4 in the energy leave up to about 3e-5 here
assert kp_error < 1e-4
assert splitting_error < 1e-10

# ---------- which level makes the difference, and how robust is it ----------
si, gaas = LEVELS["Si"], LEVELS["GaAs"]
share_si = cubic_share(gammas(COUPLINGS, si))
share_gaas = cubic_share(gammas(COUPLINGS, gaas))
g_s_swap = gammas(COUPLINGS, (gaas[0], si[1], si[2]))
g_p_swap = gammas(COUPLINGS, (si[0], gaas[1], si[2]))
share_s_swap, share_p_swap = cubic_share(g_s_swap), cubic_share(g_p_swap)
assert share_gaas < share_s_swap < share_p_swap < share_si


def share_range(levels):
    values = []
    for f in itertools.product((0.9, 1.1), repeat=6):
        c = [v * s for v, s in zip(COUPLINGS, f[:3])]
        e = [v * s for v, s in zip(levels, f[3:])]
        values.append(cubic_share(gammas(c, e)))
    return min(values), max(values)


range_si, range_gaas = share_range(si), share_range(gaas)
assert range_si[0] > range_gaas[1]

# ---------- printed results ----------
print("cubic invariants in ranks 0..4:", [int(n) for n in invariants])
print(f"tensor separation, largest error: {separation_error:.1e}")
print(f"rotation average, largest error: {rotation_error:.1e}")
print(f"18-state k.p vs gammas, largest error: {kp_error:.1e}")
print(f"mean-square half-splitting, largest error: {splitting_error:.1e}")
print("couplings E_P, E_Q, E_R (eV):", *COUPLINGS)
for name, levels in LEVELS.items():
    g = gammas(COUPLINGS, levels)
    mu, delta = mu_delta(g)
    a, h, d = strengths(COUPLINGS, levels)
    print(f"{name}: rough levels E_s, E_p, E_d (eV):", *levels)
    print(f"{name}: strengths a, h, g = {a:.3f}, {h:.3f}, {d:.3f}")
    print(f"{name}: gamma1, 2, 3 = {g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f}")
    print(f"{name}: gamma3 - gamma2 = {g[2] - g[1]:.3f}")
    print(f"{name}: mu = {mu:.3f}, delta = {delta:.3f}")
    print(f"{name}: delta/mu = {delta / mu:.3f}")
    print(f"{name}: cubic share w = {100 * cubic_share(g):.1f} %")
    print(f"{name}: gamma3/gamma2 = {g[2] / g[1]:.2f}")
    e100 = np.linalg.eigvalsh(luttinger(directions[0], g))
    e111 = np.linalg.eigvalsh(luttinger(directions[1], g))
    for label, index in (("heavy", 0), ("light", 3)):
        m100, m111 = 1 / e100[index], 1 / e111[index]
        print(f"{name}: {label} mass 100, 111 (m0) = {m100:.3f}, {m111:.3f}")
        print(f"{name}: {label} larger/smaller mass = "
              f"{max(m100, m111) / min(m100, m111):.2f}")
for label, g in (("s", g_s_swap), ("p", g_p_swap)):
    mu, delta = mu_delta(g)
    print(f"Si with GaAs {label} level: delta/mu = {delta / mu:.3f}")
    print(f"Si with GaAs {label} level: w = {100 * cubic_share(g):.1f} %")
for name, r in (("Si", range_si), ("GaAs", range_gaas)):
    print(f"{name}: w, inputs +-10 %: {100*r[0]:.1f} to {100*r[1]:.1f} %")
print("checks complete")
```

It prints:

```
cubic invariants in ranks 0..4: [1, 0, 0, 0, 1]
tensor separation, largest error: 2.3e-14
rotation average, largest error: 4.4e-15
18-state k.p vs gammas, largest error: 2.7e-05
mean-square half-splitting, largest error: 8.9e-16
couplings E_P, E_Q, E_R (eV): 20.0 15.0 8.0
Si: rough levels E_s, E_p, E_d (eV): 4.0 3.4 9.0
Si: strengths a, h, g = 5.000, 4.412, 0.889
Si: gamma1, 2, 3 = 4.200, 0.394, 1.420
Si: gamma3 - gamma2 = 1.026
Si: mu = 0.481, delta = 0.244
Si: delta/mu = 0.508
Si: cubic share w = 19.9 %
Si: gamma3/gamma2 = 3.60
Si: heavy mass 100, 111 (m0) = 0.293, 0.736
Si: heavy larger/smaller mass = 2.51
Si: light mass 100, 111 (m0) = 0.200, 0.142
Si: light larger/smaller mass = 1.41
GaAs: rough levels E_s, E_p, E_d (eV): 1.5 4.5 9.0
GaAs: strengths a, h, g = 13.333, 3.333, 0.889
GaAs: gamma1, 2, 3 = 6.259, 1.963, 2.630
GaAs: gamma3 - gamma2 = 0.667
GaAs: mu = 0.755, delta = 0.107
GaAs: delta/mu = 0.141
GaAs: cubic share w = 1.9 %
GaAs: gamma3/gamma2 = 1.34
GaAs: heavy mass 100, 111 (m0) = 0.429, 1.000
GaAs: heavy larger/smaller mass = 2.33
GaAs: light mass 100, 111 (m0) = 0.098, 0.087
GaAs: light larger/smaller mass = 1.13
Si with GaAs s level: delta/mu = 0.214
Si with GaAs s level: w = 4.2 %
Si with GaAs p level: delta/mu = 0.342
Si with GaAs p level: w = 10.1 %
Si: w, inputs +-10 %: 7.0 to 38.6 %
GaAs: w, inputs +-10 %: 0.4 to 5.7 %
checks complete
```
